# Overlap of least resistance in a lap joint of equal films: verification in Python

```python
"""
Lap joint of two thin films, current fed in and taken out at opposite ends.

Result under test: for equal sheet resistance Rs, width W, contact resistivity
rho_c and overlap L, the resistance between the outer edges of the overlap is
    R(L) = (Rs/W) * (L/2 + lam*coth(L/(2*lam))),  lam = sqrt(rho_c/(2*Rs)),
with its only minimum at L = 2*asinh(1)*lam = 1.763*lam.

Film 1 is fed at x = 0, film 2 is drained at x = L.
Working units: ohm, micrometre, ampere, volt. Networks have unit width.
The networks use only Ohm's law and current conservation.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def node_potentials(n_nodes, a, b, g, source, sink):
    """Potentials for unit current from source to the grounded sink."""
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((vals, (rows, cols)), shape=(n_nodes, n_nodes)).tocsr()
    keep = np.flatnonzero(np.arange(n_nodes) != sink)
    rhs = np.zeros(n_nodes)
    rhs[source] = 1.0
    v = np.zeros(n_nodes)
    v[keep] = spsolve(matrix[keep][:, keep].tocsc(), rhs[keep])
    return v


def ladder(length, r1, r2, rho_c, same_edge=False, n=800):
    """Two resistive lines joined by interface conductances."""
    dx = length / n
    i = np.arange(n)
    k = np.arange(n + 1)
    weight = np.ones(n + 1)
    weight[[0, -1]] = 0.5
    a = np.concatenate([i, i + n + 1, k])
    b = np.concatenate([i + 1, i + n + 2, k + n + 1])
    g = np.concatenate([np.full(n, 1 / (r1 * dx)), np.full(n, 1 / (r2 * dx)),
                        weight * dx / rho_c])
    sink = n + 1 if same_edge else 2 * n + 1
    v = node_potentials(2 * n + 2, a, b, g, 0, sink)
    return v[:n + 1], v[n + 1:]


def ladder_resistance(length, r1, r2, rho_c, same_edge=False):
    # the sink is grounded and the current is one, so this is a resistance
    return ladder(length, r1, r2, rho_c, same_edge)[0][0]


def deep_film_resistance(length, rs, rho_c, depth, n=120, nz=10, n_lead=40):
    """Film 2 resolved in depth; the resistance of its free lead is removed."""
    lead = 4 * depth
    dx = np.concatenate([np.full(n, length / n), np.full(n_lead, lead / n_lead)])
    nx = n + n_lead
    dz = depth / nz
    resistivity = rs * depth
    cell = n + np.arange(nx * nz).reshape(nx, nz)
    edge, ground = n + nx * nz, n + nx * nz + 1
    a, b, g = [], [], []

    def connect(p, q, conductance):
        p = np.asarray(p)
        a.append(p.ravel())
        b.append(np.broadcast_to(q, p.shape).ravel())
        g.append(np.broadcast_to(conductance, p.shape).ravel())

    top = np.arange(n)
    connect(top[:-1], top[1:], 1 / (rs * dx[0]))
    connect(top[:1], edge, 2 / (rs * dx[0]))
    connect(top, cell[:n, 0], dx[0] / (rho_c + resistivity * dz / 2))
    connect(cell[:-1], cell[1:],
            (2 * dz / (resistivity * (dx[:-1] + dx[1:])))[:, None])
    connect(cell[:, :-1], cell[:, 1:], (dx / (resistivity * dz))[:, None])
    connect(cell[-1], ground, 2 * dz / (resistivity * dx[-1]))
    v = node_potentials(ground + 1, np.concatenate(a), np.concatenate(b),
                        np.concatenate(g), edge, ground)
    return v[edge] - rs * lead


def joint_formula(length, rs, rho_c):
    lam = np.sqrt(rho_c / (2 * rs))
    return rs * (length / 2 + lam / np.tanh(length / (2 * lam)))


def unequal_formula(length, r1, r2, rho_c):
    lam = np.sqrt(rho_c / (r1 + r2))
    s = length / lam
    crowding = (r1**2 + r2**2) / np.tanh(s) + 2 * r1 * r2 / np.sinh(s)
    return (r1 * r2 * length + lam * crowding) / (r1 + r2)


def unequal_optimum(r1, r2, rho_c):
    lam = np.sqrt(rho_c / (r1 + r2))
    return lam * np.arccosh(1 + (r1 + r2) / np.sqrt(r1 * r2))


def numerical_optimum(resistance, low, high):
    found = minimize_scalar(resistance, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-5})
    return found.x


# Example: thin TiN film on a shallow n+ silicon layer, rough typical values
rs = 100.0                 # ohm per square, both films
rho_c_cm2 = 1e-6           # ohm cm^2
rho_c = rho_c_cm2 * 1e8    # ohm um^2
width = 10.0               # um
current = 1e-4             # A
t_si, t_tin = 0.100, 0.020  # um
donors_cm3 = 1e20
band_bending = 0.6         # V
eps_si = 11.7
k_si = 100.0               # W/(m K), doped silicon
temperature = 300.0        # K

lam = np.sqrt(rho_c / (2 * rs))
l_best = 2 * np.arcsinh(1) * lam
r_best = joint_formula(l_best, rs, rho_c) / width

# Resistance formula against the network, short to long overlaps
scan = np.array([0.2, 0.5, 1.0, 1.763, 2.5, 4.0, 8.0]) * lam
net = np.array([ladder_resistance(s, rs, rs, rho_c) for s in scan])
assert np.allclose(net, joint_formula(scan, rs, rho_c), rtol=1e-4)

# Limits of short and long overlap
short, long_ = 0.02 * lam, 16 * lam
assert abs(ladder_resistance(short, rs, rs, rho_c) * short / rho_c - 1) < 1e-3
assert abs(ladder_resistance(long_, rs, rs, rho_c)
           / (rs * (long_ / 2 + lam)) - 1) < 1e-3

# Position of the minimum found without the formula
l_net = numerical_optimum(lambda s: ladder_resistance(s, rs, rs, rho_c),
                          0.5 * lam, 5 * lam)
assert abs(l_net / l_best - 1) < 1e-3

# Interface voltage profile, and dissipation at the optimum
v1, v2 = ladder(l_best, rs, rs, rho_c)
x = np.linspace(0, l_best, len(v1))
u = v1 - v2
u_formula = (rs * lam * np.cosh((x - l_best / 2) / lam)
             / np.sinh(l_best / (2 * lam)))
assert np.allclose(u, u_formula, rtol=1e-4)
dx = x[1] - x[0]
film_loss = (np.diff(v1)**2 + np.diff(v2)**2) / (rs * dx**2)
contact_loss = (u[1:]**2 + u[:-1]**2) / (2 * rho_c)
assert np.allclose(film_loss, contact_loss, rtol=1e-3)
film_share = film_loss.sum() * dx / v1[0]
assert abs(film_share - 0.5) < 1e-3

# Away from the optimum the loss difference is uniform and equals dR/dL
l_off = 3 * lam
w1, w2 = ladder(l_off, rs, rs, rho_c)
h = l_off / (len(w1) - 1)
uo = w1 - w2
difference = ((np.diff(w1)**2 + np.diff(w2)**2) / (rs * h**2)
              - (uo[1:]**2 + uo[:-1]**2) / (2 * rho_c))
step = 0.01 * lam
slope = (ladder_resistance(l_off + step, rs, rs, rho_c)
         - ladder_resistance(l_off - step, rs, rs, rho_c)) / (2 * step)
assert np.allclose(difference, slope, rtol=2e-3)

# Fixed terminals: the total falls with every increase of the overlap
assert np.all(np.diff(net - rs * scan) < 0)
l_equal = 2 * lam * brentq(lambda y: 1 / np.tanh(y) - y, 0.5, 3)
assert abs(ladder_resistance(l_equal, rs, rs, rho_c) / (rs * l_equal) - 1) < 1e-4

# Current in and out at the same edge: no minimum
same = np.array([ladder_resistance(s, rs, rs, rho_c, True) for s in scan])
assert np.allclose(same, 2 * rs * lam / np.tanh(scan / lam), rtol=1e-4)
assert np.all(np.diff(same) < 0)

# Unequal films: resistance and optimum
for r1, r2 in ((100.0, 400.0), (300.0, 50.0)):
    for s in (0.3, 1.0, 2.0):
        assert abs(ladder_resistance(s, r1, r2, rho_c)
                   / unequal_formula(s, r1, r2, rho_c) - 1) < 1e-4
    best = unequal_optimum(r1, r2, rho_c)
    found = numerical_optimum(lambda s: ladder_resistance(s, r1, r2, rho_c),
                              0.3 * best, 3 * best)
    assert abs(found / best - 1) < 1e-3

# Thin-film assumption: silicon layer resolved in depth
r_deep = deep_film_resistance(l_best, rs, rho_c, t_si) / width
l_deep = numerical_optimum(
    lambda s: deep_film_resistance(s, rs, rho_c, t_si), 0.5 * lam, 4 * lam)
assert abs(r_deep / r_best - 1) < 0.01
assert abs(l_deep / l_best - 1) < 0.02

# Sizes of other neglected effects
q = const.e
depletion = np.sqrt(2 * eps_si * const.epsilon_0 * band_bending
                    / (q * donors_cm3 * 1e6)) * 1e6      # um
rs_depleted = rs * t_si / (t_si - depletion)
l_depleted = unequal_optimum(rs, rs_depleted, rho_c)
r_depleted = unequal_formula(l_best, rs, rs_depleted, rho_c) / width
u_edge = current * u[0] / width
u_mid = current * u[len(u) // 2] / width
thermal_voltage = const.k * temperature / q
nonlinearity = u_edge / (2 * thermal_voltage)
power = current**2 * r_best
heating = power / (k_si * l_best * 1e-6)
mobility = 1 / (q * donors_cm3 * rs * t_si * 1e-4)
assert nonlinearity < 0.05 and heating < 0.1 and depletion < 0.1 * t_si

print(f"sheet resistance of each film: {rs:.0f} ohm/sq")
print(f"contact resistivity: {rho_c_cm2:.1e} ohm cm2")
print(f"width: {width:.0f} um; current: {current*1e3:.2f} mA")
print(f"thickness: TiN {t_tin*1e3:.0f} nm, n+ Si {t_si*1e3:.0f} nm")
print(f"implied TiN resistivity: {rs*t_tin*100:.0f} uohm cm")
print(f"donors: {donors_cm3:.1e} cm-3; implied mobility: {mobility:.0f} cm2/Vs")
print(f"joint transfer length lambda: {lam*1e3:.1f} nm")
print(f"single-film length sqrt(rho_c/Rs): {np.sqrt(rho_c/rs)*1e3:.1f} nm")
print(f"best L/lambda, formula: {l_best/lam:.4f}; network: {l_net/lam:.4f}")
print(f"best L / single-film length: {l_best/np.sqrt(rho_c/rs):.4f}")
print(f"best overlap: {l_best*1e3:.0f} nm")
print(f"minimum R*W/(Rs*lambda): {r_best*width/(rs*lam):.4f}")
print(f"minimum resistance, formula: {r_best:.3f} ohm")
print(f"minimum resistance, network: {v1[0]/width:.3f} ohm")
print(f"  part Rs*L/(2W): {rs*l_best/2/width:.3f} ohm")
print(f"  part with coth: {r_best-rs*l_best/2/width:.3f} ohm")
print(f"share of power lost in films at optimum: {film_share:.4f}")
for factor in (0.5, 2.0):
    r_f = joint_formula(factor * l_best, rs, rho_c) / width
    print(f"R at {factor:.1f} x best overlap: {r_f:.3f} ohm "
          f"({100*(r_f/r_best-1):+.1f} %)")
print(f"L/lambda where joint equals one film: {l_equal/lam:.4f}")
print(f"that length: {l_equal*1e3:.0f} nm")
print(f"interface voltage: edge {u_edge*1e3:.3f} mV, centre {u_mid*1e3:.3f} mV")
print("Neglected effects")
print(f"depth-resolved Si: R {r_deep:.3f} ohm ({100*(r_deep/r_best-1):+.2f} %)")
print(f"depth-resolved Si: best overlap {l_deep*1e3:.0f} nm "
      f"({100*(l_deep/l_best-1):+.2f} %)")
print(f"band bending assumed: {band_bending:.1f} V; "
      f"relative permittivity: {eps_si:.1f}")
print(f"depletion width: {depletion*1e3:.2f} nm")
print(f"Si sheet resistance under metal: {rs_depleted:.1f} ohm/sq")
print(f"depletion: best overlap {l_depleted*1e3:.0f} nm "
      f"({100*(l_depleted/l_best-1):+.2f} %)")
print(f"depletion: R at unchanged overlap {r_depleted:.3f} ohm "
      f"({100*(r_depleted/r_best-1):+.2f} %)")
print(f"thermal voltage at {temperature:.0f} K: {thermal_voltage*1e3:.2f} mV")
print(f"nonlinearity u/(2kT/q) at edge, if thermionic: {100*nonlinearity:.1f} %")
print(f"power: {power*1e6:.3f} uW; Si conductivity: {k_si:.0f} W/(m K)")
print(f"self-heating estimate P/(k L): {heating*1e3:.2f} mK")
for factor in (0.5, 2.0):
    l_f = 2 * np.arcsinh(1) * np.sqrt(factor * rho_c / (2 * rs))
    r_fixed = joint_formula(l_best, rs, factor * rho_c)
    penalty = r_fixed / joint_formula(l_f, rs, factor * rho_c) - 1
    print(f"rho_c x {factor:.1f}: best overlap {l_f*1e3:.0f} nm; "
          f"loss if L is kept {100*penalty:.1f} %")
print("all good")
```

It prints:

```
sheet resistance of each film: 100 ohm/sq
contact resistivity: 1.0e-06 ohm cm2
width: 10 um; current: 0.10 mA
thickness: TiN 20 nm, n+ Si 100 nm
implied TiN resistivity: 200 uohm cm
donors: 1.0e+20 cm-3; implied mobility: 62 cm2/Vs
joint transfer length lambda: 707.1 nm
single-film length sqrt(rho_c/Rs): 1000.0 nm
best L/lambda, formula: 1.7627; network: 1.7628
best L / single-film length: 1.2465
best overlap: 1246 nm
minimum R*W/(Rs*lambda): 2.2956
minimum resistance, formula: 16.232 ohm
minimum resistance, network: 16.232 ohm
  part Rs*L/(2W): 6.232 ohm
  part with coth: 10.000 ohm
share of power lost in films at optimum: 0.5000
R at 0.5 x best overlap: 20.187 ohm (+24.4 %)
R at 2.0 x best overlap: 19.965 ohm (+23.0 %)
L/lambda where joint equals one film: 2.3994
that length: 1697 nm
interface voltage: edge 1.000 mV, centre 0.707 mV
Neglected effects
depth-resolved Si: R 16.259 ohm (+0.17 %)
depth-resolved Si: best overlap 1248 nm (+0.16 %)
band bending assumed: 0.6 V; relative permittivity: 11.7
depletion width: 2.79 nm
Si sheet resistance under metal: 102.9 ohm/sq
depletion: best overlap 1238 nm (-0.70 %)
depletion: R at unchanged overlap 16.348 ohm (+0.71 %)
thermal voltage at 300 K: 25.85 mV
nonlinearity u/(2kT/q) at edge, if thermionic: 1.9 %
power: 0.162 uW; Si conductivity: 100 W/(m K)
self-heating estimate P/(k L): 1.30 mK
rho_c x 0.5: best overlap 881 nm; loss if L is kept 5.7 %
rho_c x 2.0: best overlap 1763 nm; loss if L is kept 5.9 %
all good
```
